Exchange in a narrowing GaAs well: the large-gradient exponent from two energies

Problem

Spin-unpolarised electrons of sheet density N = 10¹⁰ cm⁻² occupy the lowest subband of a GaAs well, modelled by a parabolic band and free motion between infinite walls at z = ±L/2. They interact through C/r, where C = e²/(4πε₀κ) = 111.9 meV nm for the static dielectric constant κ = 12.87 (compiled value for 300 K, Rakita 2019). A meta-GGA gives the exchange energy per electron as

ε = (1/N) ∫ n ε_LDA F(s, α) dz, ε_LDA = −3Ck/(4π), k = (3π²n)^(1/3).

Here s = |∇n|/(2kn) and α = (τ − τ_W)/τ_u, with τ = ½Σ|∇ψ|² summed over occupied spin orbitals, τ_W = |∇n|²/(8n) and τ_u = 3k²n/10.

A calculation uses, at every point, the α = 0 form

F = h[1 − exp(−x)], x = a s^(−p),   (1)

with an assumed h = 1.174 and unknown a > 0 and 0 < p < 1. Its results, made for this exercise and rounded, are

L₁ = 16 nm: ε₁ = -1.945 meV
L₂ = 2 nm: ε₂ = -3.503 meV

Each has an independent standard uncertainty Δ = 0.001 meV. Take the other inputs as free of error.

(a) Which p keeps ε finite and nonzero as L → 0?
(b) Infer a and p from the data.
(c) Propagate the uncertainties.
(d) Impose the result of (a), compare a with the value required by the hydrogen atom, and find the limit of ε.

Solution

(a) The density is n = (2N/L)cos²(πz/L), and the in-plane Fermi wave number is q = √(2πN). The second subband is empty for qL < π√3; the wider well has qL = 0.401.

Narrowing L to L/λ is the non-uniform scaling n(z) → λn(λz). At fixed z/L, ε_LDA ∝ k ∝ λ^(1/3) and s ∝ λ^(2/3). Motion along z supplies τ_W and motion in the plane supplies nq²/4, so α = 5q²/(6k²) ∝ λ^(−2/3). Between the centre and the walls, narrowing therefore drives s → ∞ and α → 0.

The Fock exchange hole, integrated over z, is −2N[J₁(qρ)/(qρ)]² at in-plane distance ρ, with J₁ the Bessel function. As L → 0 the interaction tends to C/ρ, and the Fock energy per electron has the finite limit

ε_2D = −Cq ∫₀^∞ [J₁(y)/y]² dy = −4Cq/(3π) = −1.19 meV.

For the meta-GGA, substitute t = sin(π|z|/L) and write w = (1 − t²)^(5/6):

ε = −E ∫₀¹ w F dt, s = s₀t/w,   (2)

where k₀ = (6π²N/L)^(1/3), E = 3Ck₀/π² and s₀ = π/(Lk₀).

F is bounded by ha s^(−p) and approaches it at large s. For p < 1, dominated convergence gives, as λ → ∞,

ε ≃ −½ ha E s₀^(−p) B((1 − p)/2, (11 + 5p)/6) ∝ λ^((1 − 2p)/3),   (3)

with B the beta function. This diverges for p < 1/2 and vanishes for p > 1/2. A finite, nonzero limit forces p = 1/2, that is, F(s, α → 0) ∝ s^(−1/2) at large s.

(b) The two wells have s₀ = 2.73 and 10.9, and E = 2.442 and 4.884 meV. We invert the full integral (2). Since δx = x(δ ln a − ln s δp), define for each well i

Pᵢ = ∫₀¹ w x exp(−x) dt, ℓᵢ = (1/Pᵢ) ∫₀¹ w x exp(−x) ln s dt.

To first order, a change δεᵢ then corresponds to

δ ln a − ℓᵢ δp = dᵢ, dᵢ = −δεᵢ/(hEᵢPᵢ).   (4)

With D = ℓ₂ − ℓ₁, the solution is

δp = (d₁ − d₂)/D, δ ln a = (ℓ₂d₁ − ℓ₁d₂)/D.   (5)

Taking δεᵢ as datum minus model value makes (5) a Newton step. From the assumed trial values a = 4 and p = 0.4:

Step 1: a = 4.723, p = 0.4787
Step 2: a = 4.918, p = 0.4968
Step 3: a = 4.928, p = 0.4977

The last pair reproduces both data to better than Δ/10.

(c) At this solution P₁ = 0.0544, P₂ = 0.145, ℓ₁ = 1.18 and ℓ₂ = 2.05. Now read δεᵢ as the error of a datum. The dᵢ are independent, with standard uncertainties uᵢ = Δ/(hEᵢPᵢ), namely u₁ = 0.0064 and u₂ = 0.0012. Equation (5) gives

u(p) = √(u₁² + u₂²)/D,
u(a)/a = √(ℓ₂²u₁² + ℓ₁²u₂²)/D,
cov(ln a, p) = (ℓ₂u₁² + ℓ₁u₂²)/D².

Hence

p = 0.498 ± 0.008, a = 4.93 ± 0.08,

with correlation coefficient 0.997. The wider well contributes 97 % of the variance of p. The inferred exponent agrees with 1/2 within one standard uncertainty.

(d) Set δp = 1/2 − p in (4). Each datum then asks for δ ln a = ℓᵢ δp, with uncertainty uᵢ. The mean with weights 1/uᵢ² has uncertainty (1/u₁² + 1/u₂²)^(−1/2) and yields

a = 4.951 ± 0.006.

In atomic units the hydrogen atom has n = exp(−2r)/π, and its single orbital makes α = 0. Spin scaling evaluates the functional at 2n and halves the result, so k = (6π²n)^(1/3) and s = 1/k. Exchange must cancel the Hartree energy 5/16:

(3/π) ∫₀^∞ r² exp(−2r) k F(1/k) dr = 5/16.

The left side increases with a, so the root is unique. For p = 1/2 it is a₁ = 4.95, and the inferred a lies within one standard uncertainty of it. With these parameters the bracket in (1) is the factor gₓ = 1 − exp(−a₁/√s) of the SCAN functional.

Finally, k₀/√s₀ = q√3 is independent of L, so (3) with the inferred a gives

ε(L → 0) = −[3√3/(2π²)] B(1/4, 9/4) haCq = -13.26 ± 0.02 meV,

with the same relative uncertainty as a. This is 11.1 times ε_2D. The exponent 1/2 makes the model's limit finite, while the product ha sets its value.